**Anomalous Hall conductivity from Fermi-loop Berry phases, slice by slice**

The program tests that σ_xy = −(e²/ha) ∫dk_z ν/2π, with exp(2πiν) equal to the Berry phase factor of the oriented Fermi loops in each slice. Here ν(k_z) is the Berry curvature of the occupied states integrated over a slice and divided by 2π, a is the lattice constant, and k_z is in units of 1/a. The model is a two-band magnetic Weyl metal with one electron pocket and one hole pocket.

The program asserts that area integrals and loop phases agree modulo 1 in 59 slices, and that the continuous phase branch reproduces ν once one integer is fixed. It also asserts the anomalous velocity against time-dependent evolution, the continuity of ν through a Weyl slice, the slope of ν against the Fermi-surface flux, and the case of open Fermi lines. The zone average of ν is −0.460904 from area integrals, loop phases and the k_z-weighted surface integral alike, and −0.4606 from a sum over 80³ grid points, which the sharp Fermi step leaves uncertain by about 5×10⁻⁴. This gives σ_xy = 0.4609 e²/(ha), or 446.4 S/cm for a = 0.4 nm, compared with 0.5 e²/(ha) from the node separation alone.

## Check in Python

```python
"""
Result under test: the intrinsic anomalous Hall conductivity of a metal,
    sigma_xy = -(e^2/(h a)) * integral dkz/(2 pi) nu(kz),
    nu(kz) = (1/2 pi) sum_n integral d^2k f_n Omega_n^z,
is fixed by Berry phases of Fermi loops up to one integer:
    exp(2 pi i nu(kz)) = exp(i * sum of oriented loop phases), nu continuous.
Symbols: k in units 1/a, energies in units t, Omega = curl of i<u|grad u>,
f_n = zero-temperature occupation, carrier charge -e.
Model: two-band magnetic Weyl metal with one electron and one hole pocket.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

SHIFT, TILT, FERMI = 0.6, 0.2, 0.2
LATTICE = 0.4e-9
PI = np.pi
ONE = np.eye(2, dtype=complex)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def vec(kx, ky, kz):
    return np.stack(np.broadcast_arrays(kx, ky, kz), axis=-1).astype(float)


def parts(k, tilt):
    kx, ky, kz = k[..., 0], k[..., 1], k[..., 2]
    scalar = SHIFT * np.sin(kz) + tilt * (1 - np.cos(kx))
    d = np.stack([np.sin(kx), np.sin(ky),
                  2 - np.cos(kx) - np.cos(ky) - np.cos(kz)], axis=-1)
    return scalar, d


def energy(k, band, tilt=TILT):
    scalar, d = parts(k, tilt)
    return scalar + (2 * band - 1) * np.sqrt((d**2).sum(-1))


def hamiltonian(k, tilt=TILT):
    scalar, d = parts(k, tilt)
    return scalar[..., None, None] * ONE + np.einsum('...i,iab->...ab', d, PAULI)


def gradient(k, tilt=TILT):
    kx, ky, kz = (k[..., i, None, None] for i in range(3))
    sx, sy, sz = PAULI
    gx = tilt * np.sin(kx) * ONE + np.cos(kx) * sx + np.sin(kx) * sz
    gy = np.cos(ky) * sy + np.sin(ky) * sz
    gz = SHIFT * np.cos(kz) * ONE + np.sin(kz) * sz
    return np.stack([gx, gy, gz], axis=-3)


def geometry(k, tilt=TILT):
    """Energies (...,2), slopes (...,3,2), curvature vectors (...,3,2)."""
    e, u = np.linalg.eigh(hamiltonian(k, tilt))
    left = np.conj(np.swapaxes(u, -1, -2))[..., None, :, :]
    v = left @ gradient(k, tilt) @ u[..., None, :, :]
    vi, vj = np.roll(v, -1, axis=-3), np.roll(v, -2, axis=-3)
    gap2 = ((e[..., 1] - e[..., 0])**2)[..., None]
    low = -2 * (vi[..., 0, 1] * vj[..., 1, 0]).imag / gap2
    high = -2 * (vi[..., 1, 0] * vj[..., 0, 1]).imag / gap2
    slope = np.stack([v[..., 0, 0].real, v[..., 1, 1].real], axis=-1)
    return e, slope, np.stack([low, high], axis=-1)


def bisect(func, lo, hi):
    start = np.sign(func(lo))
    assert np.all(start * np.sign(func(hi)) < 0)
    for _ in range(60):
        mid = 0.5 * (lo + hi)
        same = np.sign(func(mid)) == start
        lo, hi = np.where(same, mid, lo), np.where(same, hi, mid)
    return 0.5 * (lo + hi)


def pocket_band(kz):
    """1: electron pocket (upper band), 0: hole pocket, None: no loop."""
    centre = vec(0.0, 0.0, kz)
    if energy(centre, 1) < FERMI:
        return 1
    if energy(centre, 0) > FERMI:
        return 0
    return None


def zone_edge(theta):
    return PI / np.maximum(abs(np.cos(theta)), abs(np.sin(theta)))


def polar(r, theta, kz):
    return vec(r * np.cos(theta), r * np.sin(theta), kz)


def fermi_radius(theta, kz, band):
    return bisect(lambda r: energy(polar(r, theta, kz), band) - FERMI,
                  np.zeros_like(theta), zone_edge(theta))


# the curvature varies sharply with angle near the zone edge: 48 points
XA, WA = np.polynomial.legendre.leggauss(48)
XR, WR = np.polynomial.legendre.leggauss(40)
ANGLES = np.concatenate([q * PI / 2 + XA * PI / 4 for q in range(4)])
ANGLE_W = np.tile(WA * PI / 4, 4)


def nu_area(kz, full_lower_band=False):
    """Area integral of curvature. Where both bands are filled (electron
    pocket) or empty (hole pocket) nothing remains, so the lower band is
    integrated outside the pocket; the 3D sum below checks this."""
    band = None if full_lower_band else pocket_band(kz)
    inner = np.zeros_like(ANGLES)
    if band is not None:
        inner = fermi_radius(ANGLES, kz, band)
    half = 0.5 * (zone_edge(ANGLES) - inner)
    r = inner[:, None] + half[:, None] * (XR + 1)
    omega = geometry(polar(r, ANGLES[:, None], kz))[2][..., 2, 0]
    return np.sum(ANGLE_W[:, None] * half[:, None] * WR * r * omega) / (2 * PI)


def berry_phase(k, band, fermi, tilt=TILT):
    """Berry phase of a closed discrete path, from overlaps of neighbours."""
    e, u = np.linalg.eigh(hamiltonian(k, tilt))
    assert np.max(abs(e[:, band] - fermi)) < 1e-10
    s = u[:, :, band]
    links = np.sum(np.conj(s) * np.roll(s, -1, axis=0), axis=1)
    return -np.angle(np.prod(links))


LOOP = np.arange(2000) * 2 * PI / 2000


def loop_phase(kz):
    """Fermi-loop phase, occupied states on the left."""
    band = pocket_band(kz)
    if band is None:
        return 0.0
    r = fermi_radius(LOOP, kz, band)
    return (2 * band - 1) * berry_phase(polar(r, LOOP, kz), band, FERMI)


def nu_slope(kz):
    """d nu / d kz from the curvature flux through the Fermi surface."""
    band = pocket_band(kz)
    theta = np.arange(128) * 2 * PI / 128
    r = fermi_radius(theta, kz, band)
    _, slope, omega = geometry(polar(r, theta, kz))
    g, o = slope[..., band], omega[..., band]
    radial = g[:, 0] * np.cos(theta) + g[:, 1] * np.sin(theta)
    return -(2 * band - 1) * np.mean(r * np.sum(o * g, axis=1) / radial)


def wrap(x):
    return x - np.round(x)


# --- anomalous velocity from time-dependent evolution (hbar = e = a = 1) ---
def driven_velocity(k_end, field, duration=100.0, steps=2000):
    def k_at(t):
        k = k_end.copy()
        k[:, 1] += field * ((duration - t) / 2
                            + duration / (2 * PI) * np.sin(PI * t / duration))
        return k
    dt = duration / steps
    psi = np.linalg.eigh(hamiltonian(k_at(0.0)))[1][:, :, 0]
    for j in range(steps):
        e, u = np.linalg.eigh(hamiltonian(k_at((j + 0.5) * dt)))
        c = np.einsum('nab,na->nb', np.conj(u), psi) * np.exp(-1j * e * dt)
        psi = np.einsum('nab,nb->na', u, c)
    vx = gradient(k_end)[:, 0]
    return np.einsum('na,nab,nb->n', np.conj(psi), vx, psi).real


k_test = np.array([[0.6, 0.4, 0.3], [1.0, -0.7, 2.5], [0.3, 0.9, -1.2]])
field = 1e-3
v_time = (driven_velocity(k_test, field)
          - driven_velocity(k_test, -field)) / (2 * field)
v_berry = geometry(k_test)[2][:, 2, 0]
assert np.max(abs(v_time - v_berry)) < 2e-3

# --- a slice without Fermi loops must give an integer ---
integer_error = abs(wrap(nu_area(0.0)))
assert integer_error < 1e-7

# --- extent of the pockets and the slices used for integration ---
def edge(band, lo, hi):
    return brentq(lambda z: float(energy(vec(0.0, 0.0, z), band)) - FERMI, lo, hi)


e1, e2 = edge(1, -PI, -PI / 2), edge(1, -PI / 2, 0.0)
h1, h2 = edge(0, 0.0, PI / 2), edge(0, PI / 2, PI)
xg, wg = np.polynomial.legendre.leggauss(28)
ze, we = (e1 + e2) / 2 + xg * (e2 - e1) / 2, wg * (e2 - e1) / 2
zh, wh = (h1 + h2) / 2 + xg * (h2 - h1) / 2, wg * (h2 - h1) / 2
slices = np.concatenate([[-PI], ze, [(e2 + h1) / 2], zh, [PI]])
weights = np.concatenate([[e1 + PI], we, [h1 - e2], wh, [PI - h2]])

# --- slice by slice: area integral against loop phase ---
area = np.array([nu_area(z) for z in slices])
phase = np.array([loop_phase(z) for z in slices])
slice_error = np.max(abs(wrap(area - phase / (2 * PI))))
assert slice_error < 1e-5
branch = np.unwrap(phase) / (2 * PI)
branch += np.round(area[0]) - branch[0]
assert np.max(abs(branch - area)) < 1e-5
mean_area = np.sum(weights * area) / (2 * PI)
mean_loop = np.sum(weights * branch) / (2 * PI)
assert abs(mean_area - mean_loop) < 1e-5

# --- continuity through the Weyl slice below the Fermi level ---
chern_before = nu_area(-PI / 2 - 0.5, True)
chern_after = nu_area(-PI / 2 + 0.5, True)
assert abs(abs(chern_after - chern_before) - 1) < 1e-5
nu_before, nu_after = nu_area(-PI / 2 - 1e-4), nu_area(-PI / 2 + 1e-4)
assert abs(nu_after - nu_before) < 1e-3

# --- slope of nu against Fermi-surface flux; winding of each pocket ---
slope_rows = []
for z in (-1.9, 1.4):
    numeric = (nu_area(z + 1e-3) - nu_area(z - 1e-3)) / 2e-3
    flux = nu_slope(z)
    assert abs(numeric - flux) < 1e-4
    slope_rows.append((z, numeric, flux))
slope_e = np.array([nu_slope(z) for z in ze])
slope_h = np.array([nu_slope(z) for z in zh])
wind_e, wind_h = np.sum(we * slope_e), np.sum(wh * slope_h)
assert abs(abs(wind_e) - 1) < 1e-5 and abs(wind_e + wind_h) < 1e-5

# --- Fermi-surface integral weighted with kz ---
pos_e = np.sum(we * ze * slope_e) / wind_e
pos_h = np.sum(wh * zh * slope_h) / wind_h
mean_surface = area[-1] - (wind_e * pos_e + wind_h * pos_h) / (2 * PI)
assert abs(mean_surface - mean_area) < 1e-5

# --- brute-force sum over the whole zone, both bands, sharp occupation ---
n = 80
grid = -PI + (np.arange(n) + 0.5) * 2 * PI / n
total = 0.0
for z in grid:
    e, _, omega = geometry(vec(grid[:, None], grid[None, :], z))
    total += np.sum((e < FERMI) * omega[..., 2, :])
mean_grid = 2 * PI * total / n**3
# the sharp Fermi step on a finite grid limits this sum to about 1e-3
assert abs(mean_grid - mean_area) < 2e-3

# --- slice with open Fermi lines only (strong in-plane dispersion) ---
open_tilt, open_fermi = 3.0, 2.0
ky_area = np.arange(96) * 2 * PI / 96
open_area, open_phase = 0.0, 0.0
for band in (0, 1):
    def line(ky):
        return bisect(lambda x: energy(vec(x, ky, 0.0), band, open_tilt)
                      - open_fermi, np.zeros_like(ky), np.full_like(ky, PI))
    xf = line(ky_area)
    kx = xf[:, None] * XR
    om = geometry(vec(kx, ky_area[:, None], 0.0), open_tilt)[2][..., 2, band]
    open_area += np.sum(xf[:, None] * WR * om) / 96
    xl = line(LOOP)
    right = berry_phase(vec(xl, LOOP, 0.0), band, open_fermi, open_tilt)
    left = berry_phase(vec(-xl, LOOP, 0.0), band, open_fermi, open_tilt)
    open_phase += right - left
assert abs(wrap(open_area - open_phase / (2 * PI))) < 1e-5

# --- printed numbers ---
quantum = constants.e**2 / constants.h
unit = quantum / LATTICE / 100
print(f"shift, tilt, Fermi energy (t): {SHIFT}, {TILT}, {FERMI}")
print(f"lattice constant (nm): {LATTICE * 1e9:.2f}")
for k, vt, vb in zip(k_test, v_time, v_berry):
    print(f"k={k} (1/a): v_x/E_y evolved {vt:.4f}, Omega_z {vb:.4f} (a^2)")
for name, z in (("lower", -PI / 2), ("upper", PI / 2)):
    node = float(energy(vec(0.0, 0.0, z), 0))
    print(f"{name} Weyl node: kz {z:.4f} (1/a), energy {node:.3f} (t)")
print(f"electron pocket kz range (1/a): {e1:.4f} to {e2:.4f}")
print(f"hole pocket kz range (1/a): {h1:.4f} to {h2:.4f}")
print("slice table: kz (1/a), sheet, loop phase/2pi, nu from area")
names = {1: "electron", 0: "hole", None: "no loop"}
for z in (-3.0, -2.2, -1.9, -1.6, -1.3, -1.0, 0.0, 1.3, 1.5, 1.7, 1.9, 3.0):
    p, a = loop_phase(z) / (2 * PI), nu_area(z)
    assert abs(wrap(p - a)) < 1e-5
    print(f"  {z:5.2f}  {names[pocket_band(z)]:8s} {p:9.5f} {a:9.5f}")
print(f"number of integration slices: {len(slices)}")
print(f"largest slice mismatch modulo 1: {slice_error:.1e}")
print(f"distance of nu from an integer at kz=0: {integer_error:.1e}")
print(f"lower-band Chern number at kz=-pi/2-0.5: {chern_before:.5f}")
print(f"lower-band Chern number at kz=-pi/2+0.5: {chern_after:.5f}")
print(f"nu at kz=-pi/2-0.0001: {nu_before:.5f}")
print(f"nu at kz=-pi/2+0.0001: {nu_after:.5f}")
for z, numeric, flux in slope_rows:
    print(f"dnu/dkz at kz={z} (a): area {numeric:.5f}, flux {flux:.5f}")
print(f"change of nu through electron pocket: {wind_e:.6f}")
print(f"change of nu through hole pocket: {wind_h:.6f}")
print(f"flux-weighted kz, electron pocket (1/a): {pos_e:.5f}")
print(f"flux-weighted kz, hole pocket (1/a): {pos_h:.5f}")
print(f"zone average of nu, area integrals: {mean_area:.6f}")
print(f"zone average of nu, loop phases: {mean_loop:.6f}")
print(f"zone average of nu, kz-weighted surface: {mean_surface:.6f}")
print(f"zone average of nu, 3D grid of {n}^3 points: {mean_grid:.4f}")
print(f"open-line slice: in-plane term {open_tilt} t, E_F {open_fermi} t")
print(f"open-line slice: nu from area {open_area:.5f}")
print(f"open-line slice: phase/2pi {wrap(open_phase / (2 * PI)):.5f}")
print(f"e^2/h (S): {quantum:.6e}")
print(f"e^2/(h a) (S/cm): {unit:.2f}")
print(f"sigma_xy (e^2/(h a)): {-mean_loop:.5f}")
print(f"sigma_xy (S/cm): {-mean_loop * unit:.2f}")
print(f"node-separation value (e^2/(h a)): {(PI / 2 + PI / 2) / (2 * PI):.5f}")
print("all tests passed")
```

Running it gives:

```
shift, tilt, Fermi energy (t): 0.6, 0.2, 0.2
lattice constant (nm): 0.40
k=[0.6 0.4 0.3] (1/a): v_x/E_y evolved -0.5036, Omega_z -0.5039 (a^2)
k=[ 1.  -0.7  2.5] (1/a): v_x/E_y evolved -0.0119, Omega_z -0.0120 (a^2)
k=[ 0.3  0.9 -1.2] (1/a): v_x/E_y evolved -0.5108, Omega_z -0.5110 (a^2)
lower Weyl node: kz -1.5708 (1/a), energy -0.600 (t)
upper Weyl node: kz 1.5708 (1/a), energy 0.600 (t)
electron pocket kz range (1/a): -2.2836 to -0.8580
hole pocket kz range (1/a): 1.2027 to 1.9389
slice table: kz (1/a), sheet, loop phase/2pi, nu from area
  -3.00  no loop    0.00000   0.00000
  -2.20  electron  -0.04102  -0.04102
  -1.90  electron  -0.17090  -0.17090
  -1.60  electron  -0.29944  -0.29944
  -1.30  electron  -0.46684  -0.46684
  -1.00  electron   0.24316  -0.75684
   0.00  no loop    0.00000  -1.00000
   1.30  hole       0.21767  -0.78233
   1.50  hole      -0.48179  -0.48179
   1.70  hole      -0.26031  -0.26031
   1.90  hole      -0.04575  -0.04575
   3.00  no loop    0.00000   0.00000
number of integration slices: 59
largest slice mismatch modulo 1: 1.7e-07
distance of nu from an integer at kz=0: 1.1e-12
lower-band Chern number at kz=-pi/2-0.5: 0.00000
lower-band Chern number at kz=-pi/2+0.5: -1.00000
nu at kz=-pi/2-0.0001: -0.31315
nu at kz=-pi/2+0.0001: -0.31324
dnu/dkz at kz=-1.9 (a): area -0.41237, flux -0.41237
dnu/dkz at kz=1.4 (a): area 1.47250, flux 1.47250
change of nu through electron pocket: -1.000000
change of nu through hole pocket: 1.000000
flux-weighted kz, electron pocket (1/a): -1.37745
flux-weighted kz, hole pocket (1/a): 1.51850
zone average of nu, area integrals: -0.460904
zone average of nu, loop phases: -0.460904
zone average of nu, kz-weighted surface: -0.460904
zone average of nu, 3D grid of 80^3 points: -0.4606
open-line slice: in-plane term 3.0 t, E_F 2.0 t
open-line slice: nu from area -0.21742
open-line slice: phase/2pi -0.21742
e^2/h (S): 3.874046e-05
e^2/(h a) (S/cm): 968.51
sigma_xy (e^2/(h a)): 0.46090
sigma_xy (S/cm): 446.39
node-separation value (e^2/(h a)): 0.50000
all tests passed
```
